Binding a second electron to a donor in three and two dimensions

**The problem**

A donor is a fixed point charge +e in a medium of relative permittivity ε_r. It holds two electrons of isotropic effective mass m. With distances r₁, r₂ from the donor and separation r₁₂, the Hamiltonian is

H = −(ħ²/2m)(∇₁² + ∇₂²) − (e²/4πε₀ε_r)(1/r₁ + 1/r₂ − 1/r₁₂).

The electrons form a spin singlet, so the space function is symmetric under exchange. The second electron is bound if the two-electron energy lies below the energy of one electron on the donor, the other being at rest far away. The binding B is that difference, counted positive.

(a) Scale H and find the best energy of the product e^{−c(r₁+r₂)} in three dimensions.

(b) Can a better orbital φ in φ(r₁)φ(r₂) produce binding?

(c) Can a plain product e^{−ar₁−br₂}, with two different radii, do so?

(d) Symmetrise the function of (c) and find B.

(e) What does this function leave out, and what is the converged B?

(f) Repeat the calculation for electrons confined to a plane, with the interaction still 1/r.

(g) Put the results into meV and kelvin for a shallow donor in GaAs.

**Hints**

1. Use the length at which kinetic and Coulomb energies are equal in scale.
2. For (b), the Coulomb self-energy of any charge density is non-negative, including that of a difference of two densities.
3. For (c), put b = sa and treat the energy as a quadratic in a.
4. For (d), the overlap density of two exponentials is again an exponential density, with the mean exponent.
5. For (e), use s = r₁+r₂, t = r₁−r₂ and u = r₁₂.
6. In a plane the Fourier transform of 1/r is 2π/q.

**Solution**

**(a) Scaling and the single-exponential product.** Define

a* = 4πε₀ε_rħ²/(me²), Ry* = ħ²/(2ma*²).

Then ħ²/(ma*²) = e²/(4πε₀ε_r a*) = 2Ry*. With lengths in a* and energies in 2Ry*,

H = h₁ + h₂ + 1/r₁₂, h = −½∇² − 1/r.

Formulas below use these units; final energies are given in Ry*, twice the number in the formula.

The normalised orbital is χ_a = √(a³/π) e^{−ar}. Since ∇²e^{−ar} = (a² − 2a/r)e^{−ar},

hχ_a = [−a²/2 + (a−1)/r]χ_a.

At a = 1 the 1/r term vanishes, which gives the one-electron ground state with energy −½, or −1 Ry*. This is the threshold. For general a, ⟨1/r⟩ = a, so h_aa = a²/2 − a.

The density χ_a² = (a³/π)e^{−2ar} produces the potential

V_a(r) = 1/r − (a + 1/r)e^{−2ar}.

Indeed (rV_a)″ = −4a³r e^{−2ar}, which is Poisson's equation. V_a is finite at the origin and tends to 1/r far away. The repulsion between clouds a and b is therefore

J = ∫χ_b²V_a d³r = b − 4b³∫₀^∞(ar² + r)e^{−2(a+b)r}dr
 = b − b³[a/(a+b)³ + 1/(a+b)²]
 = b − b³(2a+b)/(a+b)³
 = ab(a²+3ab+b²)/(a+b)³.

For a = b = c this is 5c/8. The product energy is

E = 2(c²/2 − c) + 5c/8 = c² − 11c/8,

with its minimum at c = 11/16 = 0.6875 and value −(11/16)², or −0.9453 Ry*. This lies above −1 Ry*, so the function does not bind.

**(b) Every equal-orbital product.** Write U[ρ,σ] = ∬ρ(r)σ(r′)/|r−r′| d³r d³r′. In Fourier space

U[f,f] = ∫ d³q/(2π)³ (4π/q²)|f(q)|² ≥ 0.

Put f = ρ − σ, where ρ = |φ|² and σ is any density of our choice:

U[ρ,ρ] ≥ 2U[ρ,σ] − U[σ,σ].

Let V_σ be the potential of σ, so that U[ρ,σ] = ⟨φ|V_σ|φ⟩. Then

E[φφ] = 2⟨φ|h|φ⟩ + U[ρ,ρ] ≥ 2⟨φ|h+V_σ|φ⟩ − U[σ,σ] ≥ 2e₀ − U[σ,σ],

where e₀ is the lowest eigenvalue of h + V_σ. The right side no longer contains φ, so it is a floor for all equal-orbital products.

For σ take the density of the best orbital of the form e^{−αr} + γe^{−βr}, whose own product energy is −0.9756 Ry*. Solving the radial equation for e₀ by finite differences, with step 0.01a* out to 50a*, gives −0.97583 Ry*. The finite step puts this slightly too high: for the bare donor level of (a) the same grid gives an energy too high by step²/4 = 0.000025 Ry* per electron. Extrapolated to zero step, the floor is −0.97586 Ry*, or −0.9759 Ry* to four decimals. To three decimals the best product energy is −0.976 Ry*, about 0.024 Ry* above threshold. No choice of φ binds in three dimensions.

**(c) Two radii without symmetrisation.** From (a), b − J = b³(2a+b)/(a+b)³. By symmetry take b = sa with 0 < s ≤ 1, and define

k = s(2+s)/(1+s)³, so that b − J = as²k.

The energy relative to threshold is

E + ½ = ½ + a²/2 − a + b²/2 − (b − J)
 = ½ − a(1+s²k) + a²(1+s²)/2.

Its minimum over a is

½ − (1+s²k)²/[2(1+s²)].

This is positive if (1+s²k)² < 1+s², that is, if 2k + s²k² < 1. With w = 1/(1+s), k = w − w³, which never exceeds 2/(3√3) = 0.385. Hence 2k + s²k² ≤ 0.770 + 0.148 = 0.918, and the condition holds. The energy stays above threshold and approaches it as s → 0, when the second electron moves off to infinity. Different radii alone do not bind within this family.

**(d) The symmetrised function.** Now take

Ψ = χ_a(r₁)χ_b(r₂) + χ_b(r₁)χ_a(r₂).

One electron is close in and the other far out, with equal amplitude for either assignment. The overlap is

S = ⟨χ_a|χ_b⟩ = 4(ab)^{3/2}·2/(a+b)³ = 8(ab)^{3/2}/(a+b)³.

The ratio ∫re^{−(a+b)r}dr / ∫r²e^{−(a+b)r}dr equals (a+b)/2, so ⟨χ_a|1/r|χ_b⟩ = S(a+b)/2 and

h_ab = S[−b²/2 + (b−1)(a+b)/2] = S(ab−a−b)/2.

The density χ_aχ_b is S times a normalised exponential density with c = (a+b)/2. Its self-repulsion is therefore

K = S²·5c/8 = 5S²(a+b)/16.

The norm of Ψ is 2(1+S²). In ⟨Ψ|H|Ψ⟩ the two direct terms are equal, as are the two cross terms, so

E = [h_aa + h_bb + J + 2Sh_ab + K]/(1+S²).

Since 2Sh_ab + K = S²[ab − a − b + 5(a+b)/16], this can be written

E = [E_plain + S²E_x]/(1+S²), E_x = ab − 11(a+b)/16,

where E_plain is the energy from (c). E is a weighted mean. Because E_plain always exceeds −½, binding must come from the interference part E_x.

Numerical minimisation gives a = 1.0392 and b = 0.2832. At these values:

S² = 0.3051
E_plain = −0.4992 − 0.2431 + 0.2600 = −0.4823
E_x = 0.2943 − 0.9092 = −0.6149
E = (−0.4823 − 0.3051×0.6149)/1.3051 = −0.5133.

With more digits the energy is −1.02661 Ry*, and B = 0.0266 Ry*, or 0.027 Ry*. The inner orbital is close to that of the lone electron (a = 1). The outer one has mean radius 3/(2b) = 5.3a*.

**(e) What is missing.** The function depends on r₁ and r₂ but not on the angle between them, so the electrons cannot favour opposite sides of the donor. To measure this, diagonalise H in all singlet pairs formed from a set of Gaussian orbitals. Eleven s functions give B = 0.0288 Ry*, little more than the two-radius result. Adding six p shells and three d shells raises it to 0.0547 Ry*. Angular correlation thus supplies about half of the binding.

For a converged value, let the function depend on r₁₂ explicitly. Let D be the dimension, so that (f) is covered too. For fixed r₁ and r₂, u du = r₁r₂ sinθ dθ. The measure is r₁²r₂² sinθ dr₁dr₂dθ in space and r₁r₂ dr₁dr₂dθ in a plane. The first equals r₁r₂u dr₁dr₂du, and the second has an extra factor 1/(r₁r₂ sinθ). Heron's formula for the triangle of sides r₁, r₂, u gives

4r₁²r₂² sin²θ = (s²−u²)(u²−t²).

With 4r₁r₂ = s²−t², the volume element is, up to a constant,

W[(s²−u²)(u²−t²)]^p ds dt du, W = u(s²−t²), p = (D−3)/2,

over |t| ≤ u ≤ s. Let û point from electron 2 to electron 1, and let subscripts on ψ denote derivatives. Then

∇₁ψ = (ψ_s+ψ_t)r̂₁ + ψ_u û, ∇₂ψ = (ψ_s−ψ_t)r̂₂ − ψ_u û,

r̂₁·û = (u²+st)/(2r₁u), r̂₂·û = (st−u²)/(2r₂u).

Square, add, and multiply by W/2 = 2r₁r₂u. In the cross terms use r₂+r₁ = s and r₂−r₁ = −t:

r₂(u²+st) + r₁(u²−st) = s(u²−t²),
r₂(u²+st) − r₁(u²−st) = t(s²−u²).

The kinetic integrand becomes

W(ψ_s²+ψ_t²+ψ_u²) + 2ψ_u[s(u²−t²)ψ_s + t(s²−u²)ψ_t],

and the potential integrand is (−4su + s² − t²)ψ².

Expand ψ in functions s^i t^m u^k e^{−κs}, with m even because ψ is symmetric. Measuring lengths in 1/κ leaves integrals of s^i t^m u^k e^{−2s}[(s²−u²)(u²−t²)]^p. Substituting t = uτ and then u = sυ splits each into two beta functions and a gamma function:

½ B((m+1)/2, p+1) B((k+m+2+2p)/2, p+1) Γ(n+1)/2^{n+1}, n = i+m+k+2+4p.

The Hamiltonian matrix is κ²T + κV, with T and V independent of κ. Diagonalise it and minimise over κ. Keeping i+m+k ≤ 4, 5 and 6 gives −1.05534, −1.05541 and −1.05549 Ry*. The last set has 50 functions. Hence B = 0.0555 Ry*, about twice the two-radius value. Each energy is an upper bound, so further functions could only raise B; the last step changed it by 0.0001 Ry*. This is the value for a fixed point charge and nonrelativistic electrons.

**(f) Two dimensions.** In a plane χ_a = a√(2/π)e^{−ar} and ∇²e^{−ar} = (a² − a/r)e^{−ar}, so

hχ_a = [−a²/2 + (a/2−1)/r]χ_a.

The 1/r term vanishes at a = 2. The threshold is −2, or −4 Ry*. Here ⟨χ_a|1/r|χ_b⟩ = S(a+b), and

S = 4ab/(a+b)², h_ab = S(ab/2 − a − b).

A normalised density proportional to e^{−gr} has the transform (1+q²/g²)^{−3/2}. This follows by differentiating ∫₀^∞e^{−gr}J₀(qr)dr = (g²+q²)^{−1/2} with respect to g. The repulsion of two densities is ∫d²q/(2π)² (2π/q) times their transforms, so

J = ∫₀^∞ (1+q²/4a²)^{−3/2}(1+q²/4b²)^{−3/2} dq.

For a = b = c it equals 2c·3π/16 = 3πc/8. The exchange integral is K = 3πS²(a+b)/16, by the argument of (d).

The single-exponential product has E = c² − 4c + 3πc/8. Its minimum is at c = 2 − 3π/16 = 1.4110, with energy −c², or −3.9816 Ry*. It misses threshold by 0.018 Ry*.

The energy formula of (d), with these integrals, has its minimum at a = 2.1810 and b = 0.5782 and gives B = 0.307 Ry*. The correlated expansion of (e) with p = −½ gives −4.48010, −4.48038 and −4.48050 Ry* at the same three orders, so B = 0.4805 Ry*. The last digit is uncertain by one unit: keeping i+m+k ≤ 11 (203 functions) lowers the energy to −4.48055 Ry*.

The binding is 8.7 times the three-dimensional one. A factor 4 matches the deeper one-electron level; as a fraction of that level, the binding rises from 0.0555 to 0.120.

**(g) A donor in GaAs.** Rough values are m = 0.067 electron masses and ε_r = 12.5. They give a* = 9.87 nm and Ry* = 5.834 meV. Because the inputs are rough, at most two figures of the results below are meaningful for a real sample; further digits are kept only so that the arithmetic can be followed. The converged bindings are

bulk: 0.0555 × 5.834 meV = 0.324 meV, equivalent to 3.8 K;
ideal plane: 0.4805 × 5.834 meV = 2.80 meV, equivalent to 33 K.

At 4.2 K the thermal energy is 0.362 meV, more than the bulk binding, so the bulk state calls for a lower temperature. Cooling alone is not enough. Taking the second electron from another, distant neutral donor costs 1 − 0.0555 = 0.9445 Ry*, or 5.5 meV, so extra electrons must be supplied, for example by light or from a doped layer nearby. The outer orbital of the two-radius function has a mean radius of 52 nm. This overestimates the size of the state, since the correlated state is more strongly bound and more compact, but it serves as a rough length scale. At a donor density n = 10¹⁴ cm⁻³ the length n^(−1/3) is 215 nm, about four such radii. Donors placed at random, however, have a mean nearest-neighbour distance of only 0.554 times this length, or 119 nm. Many of them are therefore poorly isolated even at this density, and the isolated-donor model becomes worse as the density rises. Dividing the binding by e times the outer radius gives 62 V/cm, a rough scale for a field that disturbs the state strongly. The outer electron can also escape by tunnelling in weaker fields, at a rate governed by exp(−2κ³/3F), where κ² = 0.0555 and F is the field in units of 2Ry*/(e a*) = 11.8 kV/cm. The exponent is about 103 divided by the field in V/cm. A short-range-well estimate then gives a lifetime of order 1 ns at 20 V/cm and below 1 μs at 10 V/cm, so stray fields should be kept to a few V/cm.

**Variation 1: does every product fail in a plane?**

The narrow miss in (f) suggests trying a better orbital. Take φ = e^{−αr} + γe^{−βr} for both electrons and minimise the energy by real-space quadrature. The result is −4.1223 Ry*, which is 0.122 Ry* below threshold. Since this is a variational upper bound, an equal-orbital product does bind in two dimensions. The result of (b) belongs to three dimensions. In the plane it is the single-exponential shape that fails, and correlation enlarges a binding that a product can already give.

**Variation 2: a well 10 nm wide**

A real quantum well has a width L comparable with a*. Put the donor at its centre and multiply the planar function by (2/L)cos(πz₁/L)cos(πz₂/L), the lowest hard-wall state for each electron. At height difference z, the planar transform of the Coulomb interaction is (2π/q)e^{−q|z|}. With P(z) = (2/L)cos²(πz/L), attraction and repulsion therefore acquire the factors

F_d(q) = ∫P(z)e^{−q|z|}dz, F_ee(q) = ∬P(z)P(z′)e^{−q|z−z′|}dz dz′

inside the q integrals. Each ⟨χ_a|1/r|χ_b⟩ becomes S∫₀^∞F_d(q)[1+q²/(a+b)²]^{−3/2}dq, and F_ee multiplies the integrands of J and K. Both factors are below 1 for q > 0, so both interactions weaken.

Measured from the subband edge, the one-electron level, computed with five exponentials, is −2.340 Ry* instead of −4 Ry*. The two-radius function then gives B = 0.167 Ry*, or 0.98 meV. The same function in the ideal plane gives 0.307 Ry*, so finite width removes nearly half of its binding. The value 0.98 meV is a low estimate for the one-subband model, for two reasons. The cusped exponential shape suits the softened potential poorly: a single exponential gives the one-electron level as −2.300 Ry*, and a flexible basis without angular dependence raises B to 0.21 Ry*. The function also omits angular correlation: Gaussians in r₁, r₂ and r₁₂ give B = 0.28 Ry*, or 1.6 meV.

Some other corrections can be estimated roughly. The hard-wall subband spacing is 168 meV, far above the Coulomb energies, so one subband is a reasonable first approximation. Adding the higher even-parity subbands lowers the one-electron level by 0.019 Ry* (0.11 meV); their effect on B is not computed here. With the finite barrier below, the spacing falls to about 90 meV. A barrier of roughly 0.25 eV lets the electron penetrate about ħ/√(2m·0.25 eV) = 1.51 nm on each side. Widening the well by that amount at both walls lowers the two-radius B from 0.98 to 0.90 meV, and the correlated B from 1.6 to 1.5 meV. With a gap of roughly 1.5 eV and the hard-wall subband energy of 56 meV, nonparabolicity would raise the in-plane mass by about 2×56/1500 = 7.5 %, and Ry* is proportional to m. B rises by less, about 5 %, because a* shrinks and L/a* grows. The finite barrier lowers the subband energy, so this estimate of the mass rise is on the high side. For a comparison with the ideal plane, the two-radius function gives 0.307 × 5.834 meV = 1.79 meV in the plane and 0.98 meV in the hard-wall well. It is less accurate in the well and so somewhat exaggerates the loss; the correlated values are 2.80 meV and 1.6 meV, a ratio of 0.59. The planar limit is thus not approached closely, because L is about equal to a*.
